# Multivariable Scaling of Anomalous Hall Resistivity and the Tian-Ye-Jin Form

Let static impurities, labelled 0, and phonons, labelled 1, scatter carriers on one isotropic Fermi surface. Their resistivities are $\rho_0$ and $\rho_1$, and $\rho=\rho_0+\rho_1$. To leading order in weak scattering and small Hall angle, the anomalous Hall resistivity derived below is

$$\rho_{AH}=\alpha\rho_0+B_{00}\rho_0^2+B_{01}\rho_0\rho_1+B_{11}\rho_1^2 .\tag{1}$$

Substituting $\rho_1^2=\rho^2-\rho_0^2-2\rho_0\rho_1$ gives

$$\rho_{AH}=\alpha\rho_0+(B_{00}-B_{11})\rho_0^2+B_{11}\rho^2+(B_{01}-2B_{11})\rho_0\rho_1 .\tag{2}$$

The Tian-Ye-Jin (TYJ) form, $\alpha\rho_0+\beta\rho_0^2+b\rho^2$, thus follows when

$$B_{01}=2B_{11},\qquad b=B_{11},\qquad \beta=B_{00}-B_{11}. \tag{3}$$

The condition is also necessary if the form is to hold for all $\rho_0,\rho_1$: the $\rho_1^2$ term fixes $b=B_{11}$, and $b\rho^2$ then contains $2B_{11}\rho_0\rho_1$. Separate residual and total resistivity terms are therefore a special case of two-scatterer scaling.

To find the coefficients, take $\hbar=e=v=1$ and the gapped Dirac band $H=k_x\sigma_x+k_y\sigma_y+m\sigma_z$, with Fermi energy $\varepsilon>m>0$. Define $c=m/\varepsilon$, $s^2=1-c^2$, $C^2=(1+c)/2$ and $S^2=(1-c)/2$. The Fermi momentum is $k=\varepsilon s$, the velocity is $s$, and the density of states is $D=\varepsilon/2\pi$. The states at energies $\pm\varepsilon$ are

$$|+\rangle=(C,Se^{i\phi}),\qquad |-\rangle=(S,-Ce^{i\phi}).$$

Scatterer $i$ has the short-range vertex $V_i=\mathrm{diag}(u_i,d_i)$ and variance $W_i$. Phonons are taken as classical and frozen during a collision, with Gaussian displacements. The two scatterers are independent. With $p_i=u_iC^2$, $g_i=d_iS^2$ and scattering angle $\delta=\phi'-\phi$, the matrix element is

$$R_i=\langle k'|V_i|k\rangle=p_i+g_ie^{-i\delta}.$$

The transport rate weights $|R_i|^2$ by $1-\cos\delta$. Angular averages, written $\langle\cdot\rangle$, give

$$\frac1\tau=2\pi D\sum_iW_i\langle|R_i|^2(1-\cos\delta)\rangle=\varepsilon\sum_iW_it_i,\quad t_i=p_i^2+g_i^2-h_i,\quad h_i=p_ig_i.$$

Since $\sigma_{xx}=Ds^2\tau/2$,

$$\rho_i=4\pi W_it_i/s^2,\qquad x_i=\rho_i/\rho=\varepsilon\tau W_it_i. \tag{4}$$

Resistivities add because both scatterers relax the same angular harmonic. The convention is $\rho_{AH}=\rho_{yx}=\sigma_{xy}/(\sigma_{xx}^2+\sigma_{xy}^2)\simeq\sigma_{xy}\rho^2$.

The intrinsic part comes from the Berry connection $A=\langle+|i\nabla_k|+\rangle=-S^2\hat\phi/k$. Its curvature is $\Omega_+=(dc/dk)/(2k)$, and the lower band has the opposite curvature. The anomalous velocity along $x$ is $-E_y\Omega$. Both bands are filled below the Fermi momentum and cancel there, so the lower band beyond it remains:

$$\sigma_{int}=\frac1{4\pi}\int_{k}^{\infty}\frac{dc}{dk'}dk'=-\frac c{4\pi}. \tag{5}$$

A collision also displaces a wave packet by the gauge-invariant shift

$$\delta r=A(k')-A(k)-(\nabla_k+\nabla_{k'})\arg R .$$

The derivatives must be taken before both momenta are put on the Fermi circle, so use $R=uCC'+dSS'e^{-i\delta}$. The angular derivatives of $R$ give $ige^{-i\delta}(\hat\phi-\hat\phi')/k$; the radial ones give $\frac14(dc/dk)(u-de^{-i\delta})(\hat r+\hat r')$. Multiplying by $R^*$ and taking imaginary parts yields

$$|R|^2\delta r=\frac{\hat\phi'-\hat\phi}{k}\left[g^2+h\cos\delta-S^2|R|^2\right]-\frac{ud}{4}\frac{dc}{dk}\sin\delta\,(\hat r+\hat r').$$

Project on $\hat\phi$, using $\hat\phi'\cdot\hat\phi=\cos\delta$ and $\hat r'\cdot\hat\phi=\sin\delta$. With $dc/dk=-cs^2/k$ and $ud=4h/s^2$, the average is $j/k$, where

$$j=S^2t+\frac h2-g^2+\frac{ch}2=\eta+ch,\qquad \eta=S^2p^2-C^2g^2. \tag{6}$$

The side-jump velocity is therefore $\hat\phi\,\varepsilon\sum_iW_ij_i/k$. The ordinary shifted distribution is $f_1=-\tau f_0'sE_y\sin\phi$. Its side-jump current contains $\langle\hat\phi_x\hat r_y\rangle=-1/2$ and contributes $-(1/4\pi)\sum_ix_ij_i/t_i$.

The field also does work $E\cdot\delta r$ in each collision, so the equilibrium occupations before and after it differ by $-f_0'E\cdot\delta r$. Stationarity then requires an extra distribution $\tau f_0'E\cdot v_{sj}$. Its ordinary current contains $\langle\hat r_x\hat\phi_y\rangle=+1/2$, but $f_0'$ now enters with the opposite sign, so the contribution is equal. Together,

$$\sigma_{sj}=-\frac1{2\pi}\sum_ix_i\frac{j_i}{t_i}. \tag{7}$$

Skew scattering is a part of the rate that is odd in angle, $K(\delta)\delta(\varepsilon_k-\varepsilon_{k'})$. It feeds $f_1$ into a distribution proportional to $-\cos\phi\,\langle K\sin\delta\rangle$, and the resulting current gives

$$\sigma_{sk}=-\frac{\varepsilon^2s^2\tau^2}{8\pi^2}\langle K\sin\delta\rangle. \tag{8}$$

An odd rate needs the imaginary part of a product of matrix elements together with one on-shell propagator, $-i\pi\delta(\varepsilon-\varepsilon_q)$.

Consider first the fourth-order Gaussian processes without crossed correlations. In one, the particle scatters twice from $j$, reaches the virtual state $|-\rangle$ at its initial momentum, and then scatters from $i$. The double scattering supplies

$$\langle-|V_j\,\mathrm{diag}(C^2,S^2)V_j|+\rangle=SC(u_j^2C^2-d_j^2S^2)=\eta_j/(SC).$$

The interference of the last scattering with $R_i$ has imaginary part $h_i\sin\delta/(SC)$. The virtual energy denominator is $2\varepsilon$, so the rate is

$$2\pi\,W_iW_j\,\frac{2\pi D}{2\varepsilon}\,\frac{\eta_jh_i}{S^2C^2}\sin\delta=\pi W_iW_j\frac{\eta_jh_i}{S^2C^2}\sin\delta .$$

The process with the virtual state at the final momentum doubles it.

In the other process, two interfering amplitudes pass through the same momentum $q$, one in each band. With $\theta=\phi_k-\phi_q$, the first scattering gives

$$\langle q+|V_j|k\rangle\langle k|V_j|q-\rangle=SC\left[p_ju_j-g_jd_j+u_jd_j(S^2e^{i\theta}-C^2e^{-i\theta})\right].$$

The second gives the complex conjugate expression, with $i$ for $j$ and $k'$ for $k$. Averaging their product over $q$ leaves the imaginary part $S^2C^2u_id_iu_jd_j(C^4-S^4)\sin\delta=ch_ih_j\sin\delta/(S^2C^2)$, because $C^4-S^4=c$. The prefactor is again $\pi W_iW_j$. Adding both processes and using $S^2C^2=s^2/4$ in (8),

$$\sigma_{nc}=-\frac1{4\pi}\sum_{ij}x_ix_j\frac{h_i(2\eta_j+ch_j)}{t_it_j}. \tag{9}$$

Let a bar denote $\sum_ix_i(\cdot)_i/t_i$. Since $\sum_ix_i=1$, the sum of (5), (7) and (9) is

$$-\frac1{4\pi}\left[c+2(\bar\eta+c\bar h)+2\bar h\bar\eta+c\bar h^2\right]=-\frac1{4\pi}(1+\bar h)\left[2\bar\eta+c(1+\bar h)\right].$$

Here $t+h=p^2+g^2$ and $2\eta+c(p^2+g^2)=p^2-g^2$. The last bracket is thus $\bar M=\sum_ix_iM_i$, with $M_i=(p_i^2-g_i^2)/t_i$.

Crossed correlations enter at the same order. Measure momenta in units of $k$, so that $\varepsilon=1/s$ and $2CS=1/\varepsilon$. The propagator is $(\varepsilon+H_q)/(1-|q|^2+i0)$, and $\int d^2q\,\delta(1-|q|^2)/(4\pi^2)=\langle\cdot\rangle/(4\pi)$. Write planar vectors as complex numbers, with $k=e^{-i\delta/2}$ and $k'=e^{i\delta/2}$.

In the X process the interfering paths pass through $q$ and $q'=k+k'-q$. Let $\kappa=2\cos(\delta/2)$ and

$$a=2\varepsilon p_ip_j,\quad b_g=2\varepsilon g_ig_j,\quad L_q=CS(u_id_jq^*+d_iu_jq),\quad G=ae^{i\delta/2}+b_ge^{-i\delta/2}.$$

Multiplying out the two amplitudes gives the numerator $(G+L_q)(G^*+\lambda\kappa-L_q)$, where $\lambda=CS(u_id_j+d_iu_j)=2\varepsilon(p_ig_j+g_ip_j)$. For $q=e^{i\chi}$ on shell, the other denominator is $1-|q'|^2=2\kappa(\cos\chi-\kappa/2)$. The principal-value averages of $1$, $\cos\chi$ and $\sin\chi$ divided by $\cos\chi-\kappa/2$ are 0, 1 and 0. The $L_q^2$ term averages to a real number, so

$$\left\langle\frac{\mathrm{Im}(\ldots)}{1-|q'|^2}\right\rangle=\frac{\lambda\,\mathrm{Im}(G^*-G)}{2\kappa}=-\frac{(a-b_g)\lambda}2\tan\frac\delta2.$$

The case with $q'$ on shell is equal after exchanging $i$ and $j$. The two cases together have prefactor $2\pi\cdot2\pi/(4\pi)=\pi$. Since $\langle\tan(\delta/2)\sin\delta\rangle=1$,

$$\langle K_X\sin\delta\rangle=-2\pi\varepsilon^2\sum_{ij}W_iW_j(p_ip_j-g_ig_j)(p_ig_j+g_ip_j).$$

The product equals $(p_i^2-g_i^2)h_j+h_i(p_j^2-g_j^2)$. Equation (8), with $\varepsilon s=1$ in these units, then gives $\sigma_X=+\bar M\bar h/2\pi$.

In the remaining, $\Psi$, process a single scattering from $j$ interferes with the sequence $i,j,i$, which passes first through $q_2$ and then through $q_1=q_2+(k'-k)$. Put $\ell=2\sin(\delta/2)$, so $k'-k=i\ell$. With $q_1$ on shell, $1-|q_2|^2=2\ell(\sin\chi-\ell/2)$. Divided by this denominator, $q_1$ and $q_1^*$ average to $\pm i/(2\ell)$, constants to zero, and both $q_1^*q_2$ and $q_1q_2^*$ to $-1/2$. Terms linear in momentum cancel because $k=k'^*$. What remains, multiplied by $R_j^*=p_j+g_je^{i\delta}$, has imaginary part

$$-\tfrac12C^2S^2(u_i^2d_j^2-d_i^2u_j^2)\sin\delta .$$

The case with $q_2$ on shell gives the same. The expression is odd under $i\leftrightarrow j$, so its sum with weight $W_iW_j$ vanishes.

The complete regular conductivity is therefore $-(1/4\pi)\bar M(1+\bar h-2\bar h)$. As $t-h=(p-g)^2$,

$$\sigma_{reg}=-\frac1{4\pi}\Big(\sum_ix_iM_i\Big)\Big(\sum_ix_iN_i\Big),\qquad N_i=\frac{(p_i-g_i)^2}{t_i}. \tag{10}$$

Impurities also have a third moment $\kappa_3=W_0U$, where $U$ is the strength that multiplies the dimensionless vertex. Interference of first- and second-order amplitudes gives

$$K_3=2\pi\varepsilon\kappa_3\,\mathrm{Im}\left[(p_0+g_0e^{i\delta})(p_0^2+g_0^2e^{-i\delta})\right]=2\pi\varepsilon\kappa_3h_0(p_0-g_0)\sin\delta .$$

Insert this in (8), with $\tau=4\pi/(\varepsilon s^2\rho)$ and $W_0=s^2\rho_0/(4\pi t_0)$:

$$\sigma_3=\alpha\frac{\rho_0}{\rho^2},\qquad \alpha=-\frac{\varepsilon U}{2}\frac{h_0(p_0-g_0)}{t_0}. \tag{11}$$

The phonon counterpart vanishes because a Gaussian variable has no third moment. Multiplying (10) and (11) by $\rho^2$ proves (1), with

$$B_{ii}=-\frac{M_iN_i}{4\pi},\qquad B_{01}=-\frac{M_0N_1+M_1N_0}{4\pi}.$$

The TYJ condition and coefficients become

$$M_0N_1+M_1N_0=2M_1N_1,\quad b=-\frac{M_1N_1}{4\pi},\quad \beta=-\frac{(M_0-M_1)(N_0-N_1)}{4\pi}. \tag{12}$$

The last expression follows from $M_0N_0-M_1N_1$ by subtracting $M_0N_1+M_1N_0-2M_1N_1=0$. Physically, $d\sigma_{reg}/dx_0=0$ at $x_0=0$: the first trace of impurity scattering must leave the regular Hall conductivity of the phonon-limited conductor unchanged.

If both scatterers have the same vertex, (12) holds with $\beta=0$. A nonzero $\beta$ needs different vertices. For given phonons, put $r=g_0/p_0$; multiplying the condition by $1-r+r^2$ gives

$$N_1(1-r^2)+M_1(1-r)^2=2M_1N_1(1-r+r^2).$$

One root is the phonon vertex. For scalar phonons, $u_1=d_1$, and $c=1/2$, one has $M_1=8/7$ and $N_1=4/7$. The equation reduces to $9r^2+12r-5=(3r-1)(3r+5)=0$. The root $r=1/3$ is the phonon vertex; the other, $r=-5/3$, means $d_0/u_0=r(1+c)/(1-c)=-5$. Such an impurity combines a potential with a larger exchange part. For scalar phonons and general $c$, the second root gives $d_0/u_0=(1+3c)/(1-3c)$. Because this vertex ratio depends on $c$, and so on the Fermi energy, this realization of TYJ scaling is tuned.

The coefficient $b$ is in general not the intrinsic conductivity. For scalar phonons (10) gives $b=-4c^3/[\pi(1+3c^2)^2]$, which falls as $c^3$ for a small gap, whereas $\sigma_{int}=-c/4\pi$ falls as $c$. At $c=1/2$ the phonon-limited intrinsic, side-jump, non-crossing skew and crossed parts are $-0.0398$, $-0.0682$, $-0.0219$ and $+0.0780$ in units of $e^2/\hbar$. Their sum is $b=-0.0520\,e^2/\hbar$. It is 31% larger in magnitude than the intrinsic part, because the other three parts largely cancel at this $c$.

These results were tested against sums that do not use them. A matrix Kubo ladder, extrapolated to weak disorder for $c=0.3$ and $0.6$, vertices $(1,-0.7)$ and $(0.9,1.2)$, and $x_0=0,0.35,1$, agreed with the non-crossing formula within $2.4\times10^{-8}\,e^2/\hbar$. Explicit sums over crossed processes, which share the on-shell reduction and (8) with the derivation but not the closed formulas, agreed to rounding error. For the impurity with $d_0/u_0=-5$, such sums at $x_0=0,0.3,0.6,1$ followed the TYJ law within $4\times10^{-9}\,e^2/\hbar$. At the same four mixtures, a pure exchange impurity, $d_0/u_0=-1$, missed a TYJ curve fixed at the two end points by up to $0.0086\,e^2/\hbar$.

For a worked case, take one surface of a 6 nm (Bi,Sb)$_2$Te$_3$ film on a magnetic iron garnet, with rough parameters: $\varepsilon=60$ meV, $m=30$ meV and $\hbar v=0.25$ eV nm. The impurities have density $0.04$ nm$^{-2}$, strength $U=0.05$ eV nm$^2$ and vertex $(1,-5)$. Their average, a potential of $-4$ meV and an exchange field of $6$ meV, is taken as already included in $\varepsilon$ and $m$. The variance is $W_0=0.04\times0.05^2=1.0\times10^{-4}$ eV$^2$ nm$^2$, and $p_0=0.75$, $g_0=-1.25$, $t_0=3.0625$. Restoring units in (4),

$$\rho_0=\frac{\hbar}{e^2}\frac{4\pi(1.0\times10^{-4})(3.0625)}{(0.25)^2(0.75)}=337\ \Omega .$$

These are sheet resistivities. Equation (11) gives

$$\alpha=-\frac{0.060\times0.05}{2(0.25)^2}\,\frac{(-0.9375)(2)}{3.0625}=0.0147 .$$

With $M_0=-0.3265$ and $N_0=1.3061$, (12) gives $b=-12.65\ \mu$S and $\beta=20.91\ \mu$S.

Treat the film as a free sheet strained uniformly through its thickness. For acoustic phonons with deformation potential $\Xi$, areal density $\mu$ and sound speed $c_s$, equipartition of the strain energy gives $W_1=\Xi^2k_BT/(\mu c_s^2)$. With $\Xi=20$ eV, mass density 7700 kg/m$^3$ and $c_s=2000$ m/s, $W_1=2.99\times10^{-4}$ eV$^2$ nm$^2$ at 10 K. Uniform strain is a simplification. Here $2k_F$ times the thickness is about 2.5, and a surface state also couples to flexural and thickness modes, whether the film is free or bonded to a substrate. For a free isotropic plate and a surface state 1–2 nm deep, the sum over all modes gives an effective $W_1$ of about 0.8 to 3.3 times this value between 10 and 40 K, depending on the elastic constants, and it grows faster than $T$. The temperatures below therefore label the uniform-strain model and are not predictions for a film. In that model the total resistivity is 481, 625, 769 and 913 $\Omega$ at 10, 20, 30 and 40 K.

The residual terms are $\alpha\rho_0=4.96\ \Omega$ and $\beta\rho_0^2=2.38\ \Omega$. At 10 K, $b\rho^2=-2.93\ \Omega$, so $\rho_{AH}=4.96+2.38-2.93=4.41\ \Omega$. At 20, 30 and 40 K it is $2.39$, $-0.15$ and $-3.22\ \Omega$. The sign changes near 30 K because the growing negative term overtakes the fixed positive ones.

Plotted against $\rho^2$, this impurity gives a straight line of slope $-12.65\ \mu$S. Now replace it by the pure exchange impurity, holding $\rho_0$, $\varepsilon$, $m$ and the phonons fixed. From (2), the slope between two temperatures with total resistivities $\rho_a,\rho_b$ is

$$B_{11}+(B_{01}-2B_{11})\frac{\rho_0}{\rho_a+\rho_b}.$$

It is $-15.3\ \mu$S from 10 to 20 K and $-14.4\ \mu$S from 30 to 40 K, moving towards $B_{11}=-12.65\ \mu$S. The plot is nearly straight over each interval, yet its slope is not $B_{11}$. When impurities dominate, $\rho_1\ll\rho_0$, the slope tends to $B_{01}/2$. Straightness over a narrow range therefore establishes neither (3) nor an intrinsic origin of $b$.

Within the uniform-strain model, the estimated corrections to the separate terms are a few per cent. Because these terms partly cancel, the relative change in $\rho_{AH}$ can exceed 10%, and near the sign change it can be of order one. At 40 K, $1/(k_Fl)$ is 1.8%, thermal smearing changes $b$ by about 0.5% at fixed chemical potential and 1% at fixed carrier density, and the scale of magnetization loss is 2% for a rough Curie temperature of 550 K. Averaging both $\sigma_{xx}$ and $\sigma_{xy}$ over the thermal window shifts $\rho_{AH}$ at 40 K by about $-0.2\ \Omega$ at fixed chemical potential and $-0.4\ \Omega$ at fixed carrier density. For the uniform-strain mode alone, phonon quantization corrects $W_1$ by at most about 3% at 10 K; the largest phonon energy involved corresponds to 6.4 K, so the classical treatment fails at temperatures of a few kelvin and below. The flexural mode lies lower in energy, but the thickness modes lie higher. With all modes of a free plate included, quantization lowers $W_1$ by about 25–50% at 10 K and 8–20% at 40 K, so the classical, frozen-phonon treatment is much rougher for a real film. Hexagonal warping is about 4% of the Fermi energy, and the next Born amplitude is about 4% of the first. A 4% change in $\alpha\rho_0$ is about $0.2\ \Omega$, more than the calculated $|\rho_{AH}|$ at 30 K, so the temperature of the sign change is only approximate.

Compared with real films, the chosen half gap is large for a proximity-induced one, and the sheet resistivity describes a clean surface. A dirtier surface has a larger $1/(k_Fl)$, in proportion to $\rho$. The model also assumes that the opposite surface is depleted, which an ordinary film need not satisfy. If that surface conducts in parallel with the same $\sigma_{xx}$ and no Hall response, the measured $\rho$ is halved and $\rho_{AH}\simeq\sigma_{xy}/\sigma_{xx}^2$ falls to one quarter. The coefficients must then be extracted after separating the two surfaces. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Largest ladder minus formula: 2.4e-08 e^2/hbar
Largest crossed sum minus formula: 2.8e-17 e^2/hbar
Largest summed Psi part: 1.9e-16 e^2/hbar
Skew, ladder / formula: 1.000000
TYJ error, special impurity: 3.9e-09 e^2/hbar
TYJ misfit, exchange impurity: 0.0086 e^2/hbar
Fermi energy, half gap: 0.060, 0.030 eV
hbar v: 0.25 eV nm; kF: 0.2078 1/nm
Film: 6.0 nm; mass density: 7700 kg/m^3
Sound speed: 2000 m/s; deformation: 20 eV
Impurity density: 0.040 1/nm^2
Impurity strength: 0.050 eV nm^2
Special impurity d/u: -5.0000 (dimensionless)
Impurity p, g, t: 0.7500, -1.2500, 3.0625
Phonon t: 0.4375
Impurity M, N: -0.32653, 1.30612
Phonon M, N: 1.14286, 0.57143
Phonon-limited intrinsic: -0.03979 e^2/hbar
Phonon-limited side jump: -0.06821 e^2/hbar
Phonon-limited non-crossing skew: -0.02192 e^2/hbar
Phonon-limited crossed: 0.07795 e^2/hbar
alpha: 0.01469 (dimensionless)
b: -0.05197 e^2/hbar = -12.650 uS
beta: 0.08591 e^2/hbar = 20.911 uS
Impurity variance W0: 1.000e-04 eV^2 nm^2
Phonon variance at 10 K: 2.988e-04 eV^2 nm^2
Residual sheet resistivity rho0: 337.29 ohm
alpha rho0: 4.956 ohm
beta rho0^2: 2.379 ohm
T=10 K: rho=481.28 ohm, b rho^2=-2.930 ohm, rho_AH=4.405 ohm
T=20 K: rho=625.27 ohm, b rho^2=-4.946 ohm, rho_AH=2.389 ohm
T=30 K: rho=769.27 ohm, b rho^2=-7.486 ohm, rho_AH=-0.151 ohm
T=40 K: rho=913.26 ohm, b rho^2=-10.551 ohm, rho_AH=-3.216 ohm
Special slope, 10-20 K: -12.650 uS
Special slope, 30-40 K: -12.650 uS
Exchange slope, 10-20 K: -15.319 uS
Exchange slope, 30-40 K: -14.406 uS
Neglected Hall angle squared: 0.0084 %
1/(kF l) at 40 K: 1.77 %
Largest phonon energy / kB: 6.35 K
Phonon quantum correction at 10 K: 3.36 %
Thermal smearing of b at 40 K: 0.53 %
Warping coefficient: 0.25 eV nm^3
Warping energy / Fermi energy: 3.74 %
Bulk band cutoff: 0.15 eV
Next Born order / first: 3.62 %
Garnet Curie temperature: 550 K
Magnetization loss scale at 40 K: 1.96 %
```
